# Baliga's High-Frequency Figure of Merit from Drift Resistance and Gate Capacitance

## Definitions and conventions

The device is a vertical n-type transistor whose blocking voltage is held by a uniformly doped drift layer. The layer has donor density $N$, permittivity $\epsilon$, thickness $W$ and electron mobility $\mu$; $q>0$ is the elementary charge. Current flows along $x$, the direction of the thickness. All voltages and fields are magnitudes.

Two quantities are referred to unit device area:

- $R$ is the resistance of the drift layer times its area, in the on state, when the layer is undepleted.
- $C=dQ/dV$ is the differential capacitance per area of the gate junction at reverse bias $V_G$, where $Q$ is the depletion charge per area.

The gate is a one-sided p$^+$n junction on the same doping $N$, with the same area as the device. It is at zero bias when the device is on. Its capacitance is evaluated at reverse bias $V_G$ with the drain at source potential; the extra junction bias from the drain during blocking is left out of $C$. The figure of merit is

$$f_B\equiv\frac{1}{RC}.$$

The area cancels in this product. The unit is s$^{-1}$, and the corner frequency of the equivalent RC circuit is $f_B/2\pi$.

Until stated otherwise, donors are fully ionized, mobility is constant, the depletion edge is sharp, the built-in potential is zero, and the drift layer is the sole resistance. Breakdown occurs when the largest field reaches a fixed critical value $E_c$.

The example uses rough typical values in the regime of a 4H-SiC power transistor at 300 K: relative permittivity 9.7, $\mu=900$ cm$^2$/Vs, $E_c=2.5$ MV/cm, breakdown voltage $V_B=1200$ V and $V_G=10$ V.

## Simple case: the gate depletes the whole layer

Take first a slab with given $N$ and $W$. A current density $J$ needs a field $J/(q\mu N)$, so the voltage across the slab is $JW/(q\mu N)$ and

$$R=\frac{W}{q\mu N}.$$

Suppose that the off-state gate bias just depletes the full thickness. A small increase in bias then uncovers donor charge at distance $W$ from the junction, so $C=\epsilon/W$. Hence

$$RC=\frac{W}{q\mu N}\,\frac{\epsilon}{W}=\frac{\epsilon}{q\mu N}\equiv\tau .$$

This is the dielectric relaxation time of the doped material. Thickness has dropped out: a thicker slab has more resistance and less capacitance in the same proportion. What remains is to find the doping that a blocking voltage permits, and then to let the gate deplete only part of the layer.

## Doping set by the blocking voltage

In the depleted layer the field falls linearly from its peak at the junction. Poisson's equation, written for the field magnitude, gives

$$\frac{dE}{dx}=-\frac{qN}{\epsilon},\qquad E(x)=E_c-\frac{qN}{\epsilon}x .$$

Choose the layer to be just fully depleted at breakdown, so that $E(W)=0$. Then $qNW=\epsilon E_c$. The voltage is the area of the field triangle, $V_B=E_cW/2$. These two conditions give

$$W=\frac{2V_B}{E_c},\qquad N=\frac{\epsilon E_c}{qW}=\frac{\epsilon E_c^2}{2qV_B}.$$

Substitution into the resistance gives

$$R=\frac{2V_B}{E_c}\,\frac{1}{q\mu}\,\frac{2qV_B}{\epsilon E_c^2}
=\frac{4V_B^2}{\epsilon\mu E_c^3},$$

and the relaxation time becomes

$$\tau=\frac{\epsilon}{q\mu}\,\frac{2qV_B}{\epsilon E_c^2}=\frac{2V_B}{\mu E_c^2}.$$

Doubling $V_B$ at fixed $E_c$ doubles the thickness and halves the doping. That is why $R$ rises fourfold while $\tau$ merely doubles.

For the example, with lengths in cm and $\epsilon=9.7\times8.854\times10^{-14}$ F/cm,

$$N=\frac{9.7(8.854\times10^{-14})(2.5\times10^6)^2}{2(1.602\times10^{-19})(1200)}
=1.40\times10^{16}\ \mathrm{cm^{-3}}.$$

The thickness is $2(1200)/(2.5\times10^6)$ cm, or 9.6 µm. The resistance is

$$R=\frac{9.6\times10^{-4}}{(1.602\times10^{-19})(900)(1.396\times10^{16})}\ \Omega\,\mathrm{cm^2}
=0.477\ \mathrm{m\Omega\,cm^2},$$

and $\tau=0.427$ ps.

## General gate bias

Now let $0<V_G<V_B$. The gate depletes a distance $x_G<W$. The field triangle has height $qNx_G/\epsilon$ and base $x_G$, so

$$V_G=\frac{qNx_G^2}{2\epsilon},\qquad x_G=\sqrt{\frac{2\epsilon V_G}{qN}},\qquad
Q=qNx_G=\sqrt{2q\epsilon NV_G}.$$

Differentiating the charge gives

$$C=\frac{dQ}{dV_G}=\sqrt{\frac{q\epsilon N}{2V_G}}=\frac{\epsilon}{x_G}.$$

With the blocking-layer doping inserted,

$$C=\sqrt{\frac{q\epsilon}{2V_G}\,\frac{\epsilon E_c^2}{2qV_B}}
=\frac{\epsilon E_c}{2\sqrt{V_BV_G}}.$$

The product is

$$RC=\frac{4V_B^2}{\epsilon\mu E_c^3}\,\frac{\epsilon E_c}{2\sqrt{V_BV_G}}
=\frac{2V_B^{3/2}}{\mu E_c^2\sqrt{V_G}},$$

and its inverse is Baliga's high-frequency figure of merit:

$$\boxed{f_B=\frac{\mu E_c^2\sqrt{V_G}}{2V_B^{3/2}}}$$

The permittivity cancels at fixed $E_c$: a larger $\epsilon$ permits more doping and lowers $R$, but raises $C$ by the same factor. For materials compared at the same $V_B$ and $V_G$, the material factor in this model is $\mu E_c^2$.

**Upper limit of gate bias.** As $V_G\to V_B$, the formula gives $1/f_B\to2V_B/(\mu E_c^2)=\tau$, which is the simple case. For smaller bias, $W/x_G=\sqrt{V_B/V_G}$, and therefore

$$RC=\tau\frac{W}{x_G}=\tau\sqrt{\frac{V_B}{V_G}}.$$

The current crosses the long distance $W$, while the gate capacitor has the short plate spacing $x_G$.

**Lower limit.** As $V_G\to0$, the ideal capacitance diverges and $f_B\to0$. A built-in potential $V_{bi}$ removes this divergence, because the barrier in $C$ is then $V_G+V_{bi}$. With $R$ unchanged, the figure is multiplied by $\sqrt{1+V_{bi}/V_G}$. The formula is thus intended for $V_G\gg V_{bi}$.

The choice of capacitance also fixes a factor of two. Since $Q=2CV_G$, the mean capacitance $Q/V_G$ is $2C$; using it would halve the figure.

In the example, $x_G=9.6\sqrt{10/1200}=0.876$ µm and $C=9.80$ nF/cm$^2$. Then

$$RC=(4.769\times10^{-4})(9.800\times10^{-9})\ \mathrm{s}=4.67\ \mathrm{ps},$$

$$f_B=2.14\times10^{11}\ \mathrm{s^{-1}},\qquad \frac{f_B}{2\pi}=34\ \mathrm{GHz}.$$

## How sharp is the depletion edge?

Mobile electrons blur the edge. Let $\phi=0$ in the neutral bulk and $\phi=-V_G$ at the junction, and write $V_t=k_BT/q$, with $k_B$ Boltzmann's constant and $T$ the temperature. For Boltzmann electrons,

$$\phi''=\frac{qN}{\epsilon}\left(e^{\phi/V_t}-1\right).$$

Multiplying by $\phi'$ and integrating from the bulk, where $\phi'=0$, gives at the junction

$$\frac{(\phi')^2}{2}=\frac{qN}{\epsilon}\left(V_G-V_t+V_te^{-V_G/V_t}\right).$$

For $V_G\gg V_t$ the exponential is negligible. The charge $Q=\epsilon\phi'$ is then $\sqrt{2q\epsilon N(V_G-V_t)}$, so the barrier in $C$ is $V_G-V_t$. The figure is reduced by $\sqrt{1-V_t/V_G}\approx1-V_t/(2V_G)$.

A finite-difference solution of this equation by Newton iteration, with the charge differentiated numerically, gives $1/(RC)$ equal to 0.9987 of the boxed formula for the example. Two very different layers were treated in the same way:

- Relative permittivity 11.7, 1300 cm$^2$/Vs, 0.30 MV/cm, $V_B=100$ V and $V_G=5$ V give 0.9974.
- Relative permittivity 9.0, 1200 cm$^2$/Vs, 3.3 MV/cm, $V_B=650$ V and $V_G=20$ V give 0.9994.

The correction $V_t/(2V_G)$ contains no material parameter. The shortfalls at 5, 10 and 20 V are accordingly close to the ratio 4:2:1, although the three layers differ.

## What the figure says about gate loss

Let a gate resistor charge the junction from zero to $V_G$ and then discharge it to zero. Write the instantaneous charge as $sQ$, with $0\le s\le1$. Since voltage is proportional to charge squared, the junction voltage is $V_Gs^2$. The resistor carries the remaining voltage, so the losses per area are

$$\int_0^1(V_G-V_Gs^2)Q\,ds=\frac23QV_G,\qquad
\int_0^1V_Gs^2Q\,ds=\frac13QV_G.$$

Their sum is $QV_G=2CV_G^2$ per full cycle, independent of the resistor, provided both steps run to completion. The discharge is slow at its end: through a resistor $R_g$ and area $A$, $s=1/(1+t/t_0)$ with $t_0=R_gAQ/V_G$. At 1 MHz and the best area found below, the loss per cycle is $0.97\,QV_G$ for 5 Ω and $0.89\,QV_G$ for 20 Ω.

For rms current $I$, device area $A$ and switching frequency $f$, conduction and gate charging together dissipate

$$P(A)=\frac{I^2R}{A}+2CV_G^2fA.$$

The first term favours a large device, the second a small one. Setting the derivative to zero gives

$$\frac{I^2R}{A^2}=2CV_G^2f,\qquad A=\frac{I}{V_G}\sqrt{\frac{R}{2Cf}}.$$

The two terms are equal there. Each is the square root of their product, which does not depend on $A$, so

$$P_{\min}=2IV_G\sqrt{2fRC}=2IV_G\sqrt{\frac{2f}{f_B}}.$$

For 10 A at 1 MHz, the best area is 0.156 cm$^2$ and

$$P_{\min}=2(10)(10)\sqrt{\frac{2\times10^6}{2.14\times10^{11}}}\ \mathrm{W}=0.61\ \mathrm{W}.$$

These values assume zero built-in potential. With $V_{bi}=2.9$ V, the value estimated below for the example, the charge moved between zero bias and $V_G$ is only $Q\left(\sqrt{1+V_{bi}/V_G}-\sqrt{V_{bi}/V_G}\right)=0.60\,Q$. The minimum loss is then 0.47 W, at an area of 0.20 cm$^2$.

In the ideal model at fixed $V_G$, a larger $f_B$ means a smaller minimum loss. Raising $V_G$ itself is different: $f_B$ grows as $V_G^{1/2}$, but $P_{\min}$ grows as $V_G\,V_G^{-1/4}=V_G^{3/4}$. A higher figure obtained through gate bias alone therefore does not reduce this loss.

The loss also excludes the drain swing. Depleting the full layer moves a charge $qNW=\epsilon E_c=2.15$ µC/cm$^2$, against $Q=0.196$ µC/cm$^2$ for the gate bias alone. Their ratio is $\sqrt{V_B/V_G}\approx11$. When the drain swings through the full blocking voltage, $P_{\min}$ can be far below the total loss. The depleted layer then stores $\int V\,dQ=\epsilon E_cV_B/3=0.86$ mJ/cm$^2$, about 440 times the gate energy $QV_G$ per cycle. If this energy is dissipated once per cycle, as in hard switching, it costs about 134 W at 0.156 cm$^2$ and 1 MHz, and the best area with it included gives about 13 W instead of 0.61 W.

## A more general layer: punch-through

The triangular field was a choice. Let the depletion region instead reach the heavily doped substrate before breakdown, leaving a trapezoidal field. The blocking condition becomes

$$V_B=E_cW-\frac{qNW^2}{2\epsilon}.$$

With the scaled thickness $w=E_cW/V_B$, where $1<w\le2$, solving for doping gives

$$N=\frac{2\epsilon(E_cW-V_B)}{qW^2}
=\frac{2\epsilon E_c^2}{qV_B}\,\frac{w-1}{w^2}.$$

Resistance and capacitance follow from $W/(q\mu N)$ and $\sqrt{q\epsilon N/(2V_G)}$:

$$R=\frac{V_B^2}{2\epsilon\mu E_c^3}\,\frac{w^3}{w-1},\qquad
C=\frac{\epsilon E_c}{\sqrt{V_BV_G}}\,\frac{\sqrt{w-1}}{w}.$$

At $w=2$ these return the triangular results. As $w\to1$, doping vanishes and $R$ diverges. At $w=2$ the logarithmic derivative of $R$, $3/w-1/(w-1)=1/2$, is positive, so the least resistance lies between these ends.

For least resistance, the logarithmic derivative of $w^3/(w-1)$ must vanish: $3/w=1/(w-1)$, so $w=3/2$. There $w^3/(w-1)=27/4$, against 8 for the triangle, and $R$ is $27/32=0.844$ of its triangular value.

For the figure of merit, the product is

$$RC=\frac{V_B^{3/2}}{2\mu E_c^2\sqrt{V_G}}\,\frac{w^2}{\sqrt{w-1}}.$$

Its minimum obeys $2/w=1/[2(w-1)]$, so $w=4/3$. There $w^2/\sqrt{w-1}=16\sqrt3/9$, against 4 for the triangle. The figure is therefore larger by

$$\frac{4}{16\sqrt3/9}=\frac{3\sqrt3}{4}=1.30.$$

In the example the two optimum thicknesses are 7.2 µm for resistance and 6.4 µm for the figure. The gate must not deplete the whole layer, which requires $V_G<qNW^2/(2\epsilon)=(w-1)V_B$, or $V_G<V_B/3$ at the second optimum.

The boxed formula is thus the figure of the triangular design, not an upper bound for drift layers. The 30% gain holds at the same $E_c$, $V_B$ and $V_G$. At $w=4/3$ the doping is three quarters of the triangular value, so the field falls less steeply and stays high over a longer distance. Avalanche multiplication then lowers the permitted peak field and reduces the gain. With the $E^7$ ionization law of the next section, matched to the triangular layer of the example, the best gain is about 21%, at a thickness near 7.2 µm instead of 6.4 µm.

## When the critical field depends on voltage

To see what a fixed $E_c$ leaves out, take equal ionization coefficients for electrons and holes, $\alpha=aE^7$, with $a$ constant. Breakdown then requires $\int_0^W\alpha\,dx=1$. For the triangular field,

$$aE_c^7\int_0^W\left(1-\frac{x}{W}\right)^7dx=\frac{aE_c^7W}{8}=1.$$

Inserting $W=2V_B/E_c$ gives $aE_c^6V_B/4=1$, so $E_c\propto V_B^{-1/6}$. The figure then scales as

$$f_B\propto\frac{E_c^2}{V_B^{3/2}}\propto V_B^{-1/3-3/2}=V_B^{-11/6}.$$

Let $a$ be chosen to give 2.5 MV/cm at 1200 V. At 2400 V, with $\mu$ and $V_G$ held fixed, the critical field is 2.23 MV/cm and the figure is $6.0\times10^{10}$ s$^{-1}$. Keeping $E_c$ at 2.5 MV/cm would give $7.6\times10^{10}$ s$^{-1}$. The boxed formula remains usable if $E_c$ is the value for the layer in question; the simple $V_B^{-3/2}$ scaling does not. The exponent $-11/6$ belongs to the assumed $E^7$ law and changes with the ionization law of the material.

## The example beside a real device

The parameters are typical in size for 4H-SiC, but a real transistor has a hot drift layer and further series resistances. Take a mobility proportional to $T^{-2.4}$, a rough law, and a temperature of 425 K: mobility falls to 0.433 of its 300 K value. A 100 µm substrate of resistivity 20 mΩ cm adds 0.200 mΩ cm$^2$. A channel 2 µm long, with the drift doping and half its area conducting, adds 0.199 mΩ cm$^2$ before heating. With the substrate resistance held constant,

$$R_{\rm hot}=\frac{0.477+0.199}{0.433}+0.200\approx1.76\ \mathrm{m\Omega\,cm^2}.$$

The built-in potential acts the other way. A rough estimate is 2.9 V at 300 K, from a 3.2 eV gap, band densities of states of $1.7\times10^{19}$ and $2.5\times10^{19}$ cm$^{-3}$, $10^{19}$ cm$^{-3}$ gate acceptors, and donor and acceptor depths of 0.07 and 0.20 eV with partial ionization. It raises the figure by a factor 1.14 through $C$; its small decrease on heating is neglected here. Together these changes give

$$\frac{f}{f_B}=\frac{0.477}{1.76}\times1.14\approx0.31,$$

or about $6.6\times10^{10}$ s$^{-1}$. This is a rough estimate, not a measured device value, and it still takes the gate junction area equal to the device area. A channel that 10 V can pinch off is at most about 2 µm wide and about 1 µm open at zero bias, so half-area conduction needs a pitch of about 2 µm or less. Its 2 µm sidewalls then make the junction area about twice the device area, which up to pinch-off roughly doubles $C$ and halves this figure.

Other omissions differ greatly in size. The same single donor depth leaves about 98% of the donors ionized in the neutral layer at 300 K, a resistance change of about 2%. Nitrogen in 4H-SiC occupies two sites of different depth. With equal shares at 0.052 and 0.092 eV the change is about 3%, and at 0.061 and 0.126 eV about 10%; at 425 K it falls below 2% in both cases. If the transverse mobility is 0.8 of the axial one, the figure for transverse current is 0.8 of the axial figure at the same $E_c$. The critical field of 4H-SiC also depends on direction, and it enters the figure squared. At the best area found above, the on-state drift velocity is about 0.1% of a rough saturation velocity of $2\times10^7$ cm/s, so constant mobility is consistent with that current.

The off-state transit is a stronger restriction. At saturation velocity, an electron needs $W/v_{\rm sat}=48$ ps to cross the fully depleted layer, about ten times $RC$. The 34 GHz corner is therefore not a predicted operating frequency for full-voltage switching. It measures the trade between drift resistance and gate capacitance, under the conditions for which those two quantities were defined.

Numbers in the example were calculated in double precision.
